# Judd-Ofelt analysis of Eu³⁺ emission from the ⁵D₀ level: test program

```python
# Eu3+ (4f^6), emission 5D0 -> 7F_J. Result under test (I_J photon area of band J):
#   A_J = A0 n^3 I_J/I_1,   1/tau_rad = A0 n^3 sum_J I_J / I_1,
#   Omega_k = A_k 27 eps0 h / (16 pi^3 e^2 nu_k^3 n (n^2+2)^2 U_k^2), k = 2,4,6,
# A0 vacuum magnetic-dipole rate of 5D0-7F1 (convention 14.65/s), n refractive index,
# nu_k^-3 photon-weighted mean of nu^-3, U_k^2 squared reduced unit-tensor element.
# Units: cm^-1, nm, 1/s; Omega and S_ED in 1e-20 cm^2; S_MD in mu_B^2.
import numpy as np, sympy as sp
from itertools import combinations
from math import factorial, pi
from scipy import constants as sc, sparse
from scipy.special import lpmv, gammainc, gamma
from scipy.integrate import quad, trapezoid
from sympy.physics.wigner import wigner_3j, wigner_6j

muB = sc.value('Bohr magneton'); ge = abs(sc.value('electron g factor'))
n, A0_REF = 1.5, 14.65
def rate_ed(nu, S, n):
    return 16*pi**3*(100*nu)**3*sc.e**2*S*1e-24/(3*sc.epsilon_0*sc.h)*n*(n*n+2)**2/9
def rate_md(nu, S, n):
    return 16*pi**3*sc.mu_0*(100*nu)**3*muB**2*S*n**3/(3*sc.h)

# rate prefactors against the Poynting flux of exact dipole fields in a medium
xg, wg = np.polynomial.legendre.leggauss(20)
x, y, z, k = sp.symbols('x y z k', real=True)
r = sp.sqrt(x*x+y*y+z*z); green = [0, 0, sp.exp(sp.I*k*r)/r]
def curl(a):
    return [sp.diff(a[2], y)-sp.diff(a[1], z), sp.diff(a[0], z)-sp.diff(a[2], x),
            sp.diff(a[1], x)-sp.diff(a[0], y)]
def classical_rate(Avec, amp, w):
    B = curl(Avec); f = sp.lambdify((x, y, z, k), B+curl(B), 'numpy', cse=True)
    R, P = 1e-6, 0.0
    for c, wt in zip(xg, wg):
        u = np.array([np.sqrt(1-c*c), 0, c])
        v = amp*np.array(f(R*u[0], 0.0, R*u[2], n*w/sc.c), dtype=complex)
        E = 1j*v[3:]/(w*sc.mu_0*sc.epsilon_0*n*n)
        P += wt*2*pi*R*R*0.5*np.real(np.cross(E, np.conj(v[:3])))@u/sc.mu_0
    return P/(sc.hbar*w)
w0 = 2*pi*sc.c*100*17000.0
Lloc = 1+(n*n-1)*quad(lambda t: np.cos(t)**2*np.sin(t)/2, 0, pi)[0]
ed_cl = classical_rate(green, -1j*w0*sc.mu_0*2*sc.e*1e-12/(4*pi), w0)*Lloc**2
md_cl = classical_rate(curl(green), sc.mu_0*2*muB/(4*pi), w0)
assert abs(ed_cl/rate_ed(17000, 1, n)-1) < 1e-7 and abs(md_cl/rate_md(17000, 1, n)-1) < 1e-7

# one-electron matrices: C^k_q by quadrature, unit tensors by 3j symbols
def theta(l, m):
    a = abs(m)
    t = np.sqrt((2*l+1)/2*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)
    return t if m >= 0 else (-1)**a*t
def cm(l, kk, q, lp):
    M = np.zeros((2*l+1, 2*lp+1))
    for mp in range(-lp, lp+1):
        m = q+mp
        if abs(m) <= l:
            M[m+l, mp+lp] = np.sqrt(2/(2*kk+1))*np.sum(wg*theta(l, m)*theta(kk, q)*theta(lp, mp))
    M[abs(M) < 1e-13] = 0
    return M
ms = np.arange(-3, 4)
u0 = {kk: np.diag([(-1)**(3-m)*float(wigner_3j(3, kk, 3, -m, 0, m)) for m in range(-3, 4)])
      for kk in (2, 4, 6)}
lz = np.diag(ms*1.0); lp_ = np.diag(np.sqrt(12.0-ms[:-1]*(ms[:-1]+1)), -1)
sz = np.diag([.5, -.5]); sp_ = np.array([[0., 1.], [0., 0.]]); I2, I7 = np.eye(2), np.eye(7)

# f^6 determinants and one-body operators
dets = [sum(1 << p for p in c) for c in combinations(range(14), 6)]
pos = {d: i for i, d in enumerate(dets)}; ND = len(dets)
ent = []
for j, d in enumerate(dets):
    for q in range(14):
        if d >> q & 1:
            d1 = d ^ (1 << q); s1 = (d & ((1 << q)-1)).bit_count()
            for p in range(14):
                if not d1 >> p & 1:
                    s = s1+(d1 & ((1 << p)-1)).bit_count()
                    ent.append((pos[d1 | (1 << p)], j, p, q, 1-2*(s & 1)))
ent = np.array(ent)
def one(h):
    v = ent[:, 4]*h[ent[:, 2], ent[:, 3]]; m = v != 0
    return sparse.csc_matrix((v[m], (ent[m, 0], ent[m, 1])), shape=(ND, ND))
orb = lambda a: one(np.kron(a, I2))
Lz, Lp, Sz, Sp = orb(lz), orb(lp_), one(np.kron(I7, sz)), one(np.kron(I7, sp_))
Jp = Lp+Sp; Mz, Mp = Lz+ge*Sz, Lp+ge*Sp
i0 = np.where(abs((Lz+Sz).diagonal()) < 1e-9)[0]; assert len(i0) == 295
blk = lambda O: O[:, i0].toarray()[i0]
gram = lambda O: (O[:, i0].T@O[:, i0]).toarray()
hyd = {kk: quad(lambda t: t**(7-kk)*np.exp(-t)*gamma(9+kk)*gammainc(9+kk, t), 0, 80)[0]
       for kk in (2, 4, 6)}
F2, zeta = 90000.0, 1300.0
F = {kk: F2*hyd[kk]/hyd[2] for kk in hyd}
Hc = np.zeros((295, 295))
for kk in F:
    cs = [cm(3, kk, q, 3) for q in range(-kk, kk+1)]
    Hc += F[kk]/2*(sum(gram(orb(c)) for c in cs)-6*sum(c.T@c for c in cs)[0, 0]*np.eye(295))
def gaunt(kk, m, mp):
    return (-1)**abs(m)*7*float(wigner_3j(3, kk, 3, 0, 0, 0)*wigner_3j(3, kk, 3, -m, m-mp, mp))
E7F = sum(F[kk]*(gaunt(kk, a, a)*gaunt(kk, b, b)-gaunt(kk, a, b)**2)
          for kk in F for a, b in combinations(range(-2, 4), 2))
ev = np.linalg.eigvalsh(Hc)
assert np.all(abs(ev[:7]-E7F) < 1e-5) and ev[7]-ev[6] > 1e3
Hso = blk(one(np.kron(lz, sz)+0.5*(np.kron(lp_, sp_.T)+np.kron(lp_.T, sp_))))
J2 = gram(Jp); Sz0 = blk(Sz); S2 = gram(Sp)+Sz0@Sz0+Sz0; Mz0 = blk(Mz)
U0 = {kk: blk(orb(u0[kk])) for kk in u0}
def free_ion(zt):
    E, V = np.linalg.eigh(Hc+zt*Hso)
    Jf = (np.sqrt(1+4*np.einsum('ia,ia->a', V, J2@V))-1)/2; J = np.rint(Jf).astype(int)
    assert list(J[:7]) == list(range(7)) and np.all(abs(Jf-J)[:30] < 1e-5)
    iD = np.where(J == 0)[0][1]
    st = lambda a: [3*(V[:, 1]@Mz0@V[:, a])**2]+[(2*kk+1)*(V[:, kk]@U0[kk]@V[:, a])**2 for kk in U0]
    return E-E[0], V, J, iD, np.array(st(0)), np.array(st(iD))
a10, a20 = free_ion(10.0), free_ion(20.0)
assert np.allclose(a10[4], [12*(ge-1)**2, 1/7, 1/7, 1/7], rtol=1e-3)
assert np.allclose(a20[5]/a10[5], 4, rtol=0.03)
E, V, J, iD, _, st = free_ion(zeta); assert iD == 7
S_MD, Usq = st[0], dict(zip((2, 4, 6), st[1:]))
s2 = V[:, iD]@S2@V[:, iD]; assert 4.5 < s2 < 7
nuJ = E[iD]-E[:7]; A0_mod = rate_md(nuJ[1], S_MD, 1.0)
assert 0.6 < A0_mod/A0_REF < 1.4   # a two-parameter model can only confirm the size

# spectrum analysis: energy per nm -> photon areas, effective wavenumbers, results
def bands(lam, S, edges):
    I, nu = [], []
    for a, b in zip(edges[:-1], edges[1:]):
        m = (lam >= a) & (lam < b); t = trapezoid(lam[m]*S[m], lam[m]); I.append(t)
        nu.append(1e7*(t/trapezoid(lam[m]**4*S[m], lam[m]))**(1/3) if t > 1e-200 else 0.0)
    return np.array(I), np.array(nu)
def solve(I, nu, A0, n):
    A = A0*n**3*I/I[1]
    return A, np.array([A[kk]/rate_ed(nu[kk], Usq[kk], n) for kk in (2, 4, 6)]), 1/A.sum()

# microscopic C3v model: explicit operators against the 6j formula and the analysis;
# J-mixing results hold for the truncated free-ion basis and are not converged in it
Rfd, Delta = 40.0, 1e5
odd = {(1, 0): 8000., (3, 0): 6000., (3, -3): 4000., (3, 3): -4000.,
       (5, 0): 5000., (5, -3): 3000., (5, 3): -3000.}
B20, B40, B43 = 400., 800., 400.
def Xi(t, kk):
    return 70*float(wigner_6j(1, kk, t, 3, 2, 3)*wigner_3j(3, 1, 2, 0, 0, 0)
                    * wigner_3j(2, t, 3, 0, 0, 0))*Rfd/Delta
Om_true = np.array([(2*kk+1)*sum(a*a*Xi(t, kk)**2/(2*t+1) for (t, p), a in odd.items()
                                 if abs(t-kk) == 1) for kk in (2, 4, 6)])
Vdf = sum(a*cm(2, t, p, 3) for (t, p), a in odd.items())
Vfd = sum(a*cm(3, t, p, 2) for (t, p), a in odd.items())
assert np.allclose(Vdf.T, Vfd)
cols, lev = [], []
for a in range(30):
    v0 = np.zeros(ND); v0[i0] = V[:, a]; cols.append(v0); lev.append(a)
    for O in (Jp, Jp.T):
        v = v0
        for _ in range(J[a]):
            v = O@v; v = v/np.linalg.norm(v); cols.append(v); lev.append(a)
Bm = np.array(cols).T; lev = np.array(lev); prj = lambda O: Bm.T@(O@Bm)
assert np.allclose(Bm.T@Bm, np.eye(len(lev)), atol=1e-7)
W = [prj(orb(-Rfd/Delta*(cm(3, 1, q, 2)@Vdf+Vfd@cm(2, 1, q, 3)))) for q in (-1, 0, 1)]
Mq = [prj(Mz), prj(Mp)/np.sqrt(2), prj(Mp).T/np.sqrt(2)]
Vcf = prj(orb(B20*cm(3, 2, 0, 3)+B40*cm(3, 4, 0, 3)+B43*(cm(3, 4, -3, 3)-cm(3, 4, 3, 3))))
Jline = lev[:49]
def lines(scale, mix):
    Vc = Vcf if mix else Vcf*(lev[:, None] == lev[None, :])
    e, C = np.linalg.eigh(np.diag(E[lev])+scale*Vc)
    amp = lambda ops: sum((C[:, :49].T@O@C[:, 49])**2 for O in ops)
    return e[49]-e[:49], amp(W), amp(Mq)
perJ = lambda a: np.array([a[Jline == j].sum() for j in range(7)])
nu_l, se, sm = lines(1.0, False)
assert np.allclose(perJ(se)[[2, 4, 6]], Om_true*st[1:], rtol=1e-6)
assert np.all(perJ(se)[[0, 1, 3, 5]] < 1e-14)
assert abs(perJ(sm)[1]/S_MD-1) < 1e-6 and np.all(np.delete(perJ(sm), 1) < 1e-14)
edge_nu = np.r_[nuJ[0]+300, (nuJ[1:]+nuJ[:-1])/2, nuJ[6]-600]; sig = 8.0
lam_s = np.arange(1e7/edge_nu[0], 1e7/edge_nu[-1], 0.02); nu_s = 1e7/lam_s
def round_trip(mix):
    nu_l, se, sm = lines(1.0, mix)
    assert np.all(edge_nu[Jline]-nu_l > 5*sig) and np.all(nu_l-edge_nu[Jline+1] > 5*sig)
    c = rate_ed(1.0, se, n)+rate_md(1.0, sm, n)
    phot = nu_s**3*sum(ci*np.exp(-(nu_s-v)**2/(2*sig**2)) for ci, v in zip(c, nu_l))
    A, Om, tau = solve(*bands(lam_s, phot*nu_s**3*1e-20, 1e7/edge_nu), A0_mod, n)
    true = c*(nu_l**3+3*nu_l*sig**2)
    return Om, tau, 1/true.sum(), perJ(true)
Om_a, tau_a, taut_a, _ = round_trip(False)
assert np.allclose(Om_a, Om_true, rtol=3e-4) and abs(tau_a/taut_a-1) < 3e-4
Om_b, tau_b, taut_b, A_b = round_trip(True)
assert np.all(A_b[[0, 3, 5]] > 1e-4)
assert abs(tau_b/taut_b-A_b[1]/(A0_mod*n**3)) < 1e-4
def shift(s):
    v, a, b = lines(s, True)
    return perJ(rate_ed(v, a, n)+rate_md(v, b, n))[1]/(A0_mod*n**3)-1
quad_ratio = shift(0.04)/shift(0.02); assert abs(quad_ratio-4) < 0.4

# worked example with round model data
l0 = np.array([580., 590, 615, 650, 700, 750, 810]); En = np.array([.05, 1, 5, .15, 1.5, .02, .1])
sg = np.array([.5, 1.5, 2.5, 2.5, 4, 4, 4]); edges = [570, 582.5, 600, 632, 670, 725, 780, 850]
spec = lambda l: sum(a*np.exp(-(l-c)**2/(2*s*s))/(s*np.sqrt(2*pi)) for a, c, s in zip(En, l0, sg))
lam = np.arange(570, 850, 0.01); I, nu = bands(lam, spec(lam), edges)
assert np.allclose(I, En*l0, rtol=1e-4)
assert np.allclose(nu, 1e7*(l0/(l0**4+6*l0**2*sg**2+3*sg**4))**(1/3), rtol=1e-6)
g = np.linspace(1e7/850, 1e7/570, 40001); lg = 1e7/g
assert abs(trapezoid(lg*spec(lg)*lg**2/1e7, g)/I.sum()-1) < 1e-5
A, Om, tau = solve(I, nu, A0_REF, n)
hh = 1e-4; up, dn = solve(I, nu, A0_REF, n*np.exp(hh)), solve(I, nu, A0_REF, n*np.exp(-hh))
sOm, sT = np.log(up[1][0]/dn[1][0])/(2*hh), np.log(up[2]/dn[2])/(2*hh)
assert abs(sOm-(2-4*n*n/(n*n+2))) < 1e-6 and abs(sT+3) < 1e-6
_, Om_e, tau_e = solve(En, nu, A0_REF, n)

f = lambda a, d: ' '.join(f'{v:.{d}f}' for v in a)
print(f'n = {n}; L = {Lloc:.5f}; n L^2 = {n*Lloc**2:.5f}; n^3 = {n**3:.4f}; g = {ge:.6f}')
print(f'vacuum ED constant = {rate_ed(1.0,1,n)/(n*Lloc**2):.5e} 1/s per cm^-3 per 1e-20 cm^2')
print(f'vacuum MD constant = {rate_md(1.0,1,1.0):.5e} 1/s per cm^-3 per muB^2')
print(f'--- free-ion model: F2 = {F2:.0f}, zeta = {zeta:.0f} cm^-1')
print(f'F4/F2 = {F[4]/F2:.4f}, F6/F2 = {F[6]/F2:.4f}; F4 = {F[4]:.0f}, F6 = {F[6]:.0f} cm^-1')
print('E(7F0..6) cm^-1:', f(E[:7], 0)); print(f'E(5D0) = {E[iD]:.0f} cm^-1, <S^2> = {s2:.3f}')
print('5D0-7F0..6 wavelengths nm:', f(1e7/nuJ, 1))
print('U2^2 U4^2 U6^2:', f(st[1:], 6))
print(f'S_MD = {S_MD:.5f} muB^2; nu_1 = {nuJ[1]:.0f} cm^-1; A0 model = {A0_mod:.3f} 1/s')
print(f'A0 model / {A0_REF} = {A0_mod/A0_REF:.3f}')
print('LS limit (zeta = 10 cm^-1) 7F0 strengths S_MD U2 U4 U6:', f(a10[4], 4))
print('5D0 strength ratios, zeta 20 vs 10 cm^-1:', f(a20[5]/a10[5], 3))
print(f'--- C3v validation: R = {Rfd:.0f} pm, Delta = {Delta:.0f} cm^-1, sigma = {sig:.0f} cm^-1')
print('a10 a30 a33 a50 a53 cm^-1:', f([odd[q] for q in ((1,0),(3,0),(3,-3),(5,0),(5,-3))], 0))
print(f'B20 B40 B43 = {B20:.0f} {B40:.0f} {B43:.0f} cm^-1; basis states = {len(lev)}')
print('Omega 2,4,6 from 6j formula (1e-20 cm^2):', f(Om_true, 4))
print('Omega recovered, no J-mixing:', f(Om_a, 4))
print(f'tau true / recovered, no J-mixing = {1e3*taut_a:.4f} / {1e3*tau_a:.4f} ms')
print('Omega recovered, J-mixing:', f(Om_b, 4))
print('Omega error with J-mixing, %:', f(100*(Om_b/Om_true-1), 2))
print(f'tau true / recovered, J-mixing = {1e3*taut_b:.4f} / {1e3*tau_b:.4f} ms'
      f' ({100*(tau_b/taut_b-1):+.2f} %)')
print('true A_0..6 with J-mixing 1/s:', f(A_b, 3))
print(f'unmixed A_1 = {A0_mod*n**3:.3f} 1/s; shift ratio on doubling the field = {quad_ratio:.3f}')
print(f'--- worked example: A0 = {A0_REF} 1/s, A_1 = {A[1]:.3f} 1/s')
print('J  centre/nm sigma/nm energy  I_J/I_1  nu/cm^-1  A_J/s^-1  branch/%')
for j in range(7):
    print(f'{j}  {l0[j]:.0f}  {sg[j]:.1f}  {En[j]:.2f}  {I[j]/I[1]:.5f}  {nu[j]:.1f}'
          f'  {A[j]:.3f}  {100*A[j]*tau:.2f}')
print('A_k per unit Omega (1/s per 1e-20 cm^2):', f([rate_ed(nu[q], Usq[q], n) for q in Usq], 4))
print('Omega 2,4,6 (1e-20 cm^2):', f(Om, 3)); print('Omega 2,4,6 (bohr^2):',
      ' '.join(f'{v*1e-24/sc.value("Bohr radius")**2:.3e}' for v in Om))
print(f'I_tot/I_1 = {I.sum()/I[1]:.4f}; A_tot = {1/tau:.2f} 1/s; tau_rad = {1e3*tau:.4f} ms')
print(f'S_MD implied by A0 at nu_1 = {A0_REF/rate_md(nu[1],1,1.0):.5f} muB^2')
print(f'intrinsic yield for tau_obs = 1.0 ms: {1e-3/tau:.4f}')
print('no photon conversion: Omega', f(Om_e, 3), f'; tau = {1e3*tau_e:.4f} ms')
print('  errors %:', f(100*(Om_e/Om-1), 2), f'; tau {100*(tau_e/tau-1):+.2f}')
print(f'cut at 725 nm: tau = {1e3/A[:5].sum():.4f} ms ({100*(1/A[:5].sum()/tau-1):+.2f} %)')
t3 = 1/A[[1, 2, 4]].sum()
print(f'J = 1,2,4 only: tau = {1e3*t3:.4f} ms ({100*(t3/tau-1):+.2f} %)')
print(f'dlnOmega/dln n = {sOm:.4f}; dln tau/dln n = {sT:.4f}')
print('every check passed')
```

Output:

```
n = 1.5; L = 1.41667; n L^2 = 3.01042; n^3 = 3.3750; g = 2.002319
vacuum ED constant = 7.23543e-10 1/s per cm^-3 per 1e-20 cm^2
vacuum MD constant = 2.69735e-11 1/s per cm^-3 per muB^2
--- free-ion model: F2 = 90000, zeta = 1300 cm^-1
F4/F2 = 0.6681, F6/F2 = 0.4943; F4 = 60133, F6 = 44489 cm^-1
E(7F0..6) cm^-1: 0 364 1008 1845 2807 3847 4932
E(5D0) = 17493 cm^-1, <S^2> = 5.796
5D0-7F0..6 wavelengths nm: 571.7 583.8 606.6 639.1 680.9 732.8 796.1
U2^2 U4^2 U6^2: 0.003158 0.002290 0.000237
S_MD = 0.09912 muB^2; nu_1 = 17129 cm^-1; A0 model = 13.435 1/s
A0 model / 14.65 = 0.917
LS limit (zeta = 10 cm^-1) 7F0 strengths S_MD U2 U4 U6: 12.0557 0.1429 0.1429 0.1429
5D0 strength ratios, zeta 20 vs 10 cm^-1: 4.013 4.015 4.010 4.020
--- C3v validation: R = 40 pm, Delta = 100000 cm^-1, sigma = 8 cm^-1
a10 a30 a33 a50 a53 cm^-1: 8000 6000 4000 5000 3000
B20 B40 B43 = 400 800 400 cm^-1; basis states = 274
Omega 2,4,6 from 6j formula (1e-20 cm^2): 7.4277 2.8209 1.9199
Omega recovered, no J-mixing: 7.4275 2.8208 1.9199
tau true / recovered, no J-mixing = 3.1175 / 3.1176 ms
Omega recovered, J-mixing: 7.3381 2.5149 1.5755
Omega error with J-mixing, %: -1.21 -10.85 -17.94
tau true / recovered, J-mixing = 3.1396 / 3.1624 ms (+0.73 %)
true A_0..6 with J-mixing 1/s: 1.546 45.674 227.786 1.643 40.100 0.162 1.604
unmixed A_1 = 45.343 1/s; shift ratio on doubling the field = 3.991
--- worked example: A0 = 14.65 1/s, A_1 = 49.444 1/s
J  centre/nm sigma/nm energy  I_J/I_1  nu/cm^-1  A_J/s^-1  branch/%
0  580  0.5  0.05  0.04915  17241.4  2.430  0.59
1  590  1.5  1.00  1.00000  16948.9  49.444  11.95
2  615  2.5  5.00  5.21187  16259.6  257.694  62.28
3  650  2.5  0.15  0.16525  15384.2  8.171  1.97
4  700  4.0  1.50  1.77966  14284.8  87.993  21.27
5  750  4.0  0.02  0.02542  13332.6  1.257  0.30
6  810  4.0  0.10  0.13729  12345.1  6.788  1.64
A_k per unit Omega (1/s per 1e-20 cm^2): 29.5706 14.5383 0.9693
Omega 2,4,6 (1e-20 cm^2): 8.715 6.053 7.003
Omega 2,4,6 (bohr^2): 3.112e-03 2.161e-03 2.501e-03
I_tot/I_1 = 8.3686; A_tot = 413.78 1/s; tau_rad = 2.4168 ms
S_MD implied by A0 at nu_1 = 0.11155 muB^2
intrinsic yield for tau_obs = 1.0 ms: 0.4138
no photon conversion: Omega 8.360 5.101 5.101 ; tau = 2.5863 ms
  errors %: -4.07 -15.71 -27.16 ; tau +7.02
cut at 725 nm: tau = 2.4647 ms (+1.98 %)
J = 1,2,4 only: tau = 2.5308 ms (+4.72 %)
dlnOmega/dln n = -0.1176; dln tau/dln n = -3.0000
every check passed
```
